**Exchange and hopping of an adatom on a square (001) surface**

The program tests that pure diagonal exchange keeps an adatom on one checkerboard sublattice and gives twice the hopping diffusivity at equal total event rate. Here $a$ is the spacing of the hollow sites, $\Gamma_h$ and $\Gamma_x$ are the total hopping and exchange rates, and $D$ is defined by $\langle r^2\rangle=4Dt$. A master equation built from the elementary moves is propagated numerically, and the program asserts that it reproduces $D=(\Gamma_h+2\Gamma_x)a^2/4$, an isotropic mean square displacement, the plane-wave averages and the decay of sublattice memory. A connectivity search asserts that exchange splits the sites into two separate sets, while hopping joins them all. A linear solve on a strip asserts the mean capture times between two absorbing steps. The output shows a diffusivity ratio of 2.000000 and mean capture times of 828.33 and 1656.67, in units of the inverse event rate, for exchange and hopping on 70 rows. For rough aluminium (001) inputs at 300 K it gives an exchange diffusivity of about $1.0\times10^{-6}$ cm²/s and 0.05 hops before capture; at 500 K the number of hops rises to 2.5.

## Verification by program

```python
"""
Result under test: an adatom on a square (001) surface that moves only by
diagonal exchange stays on one checkerboard sublattice, and its diffusivity
is twice that of nearest-neighbour hopping at equal total event rate.

Symbols: a = nearest-neighbour spacing of the hollow sites; (m, n) = site
indices; hop_rate and exchange_rate = total rates summed over four directions;
D = diffusivity defined by <r^2> = 4 D t in two dimensions.
The numerical tests use a = 1 and dimensionless time. The worked example uses
rough typical parameters for an aluminium (001) film.
"""
import numpy as np
from scipy import constants
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.sparse.linalg import expm_multiply

HOPS = [(1, 0), (-1, 0), (0, 1), (0, -1)]
EXCHANGES = [(1, 1), (1, -1), (-1, 1), (-1, -1)]


def move_list(hop_rate, exchange_rate):
    """Elementary displacements with the rate of each single direction."""
    moves = [(dx, dy, hop_rate / 4) for dx, dy in HOPS]
    moves += [(dx, dy, exchange_rate / 4) for dx, dy in EXCHANGES]
    return [move for move in moves if move[2] > 0]


# ---- Master equation on a box too large for the walker to reach its edge
half = 30
size = 2 * half + 1
m, n = np.meshgrid(np.arange(-half, half + 1), np.arange(-half, half + 1),
                   indexing="ij")
m, n = m.ravel(), n.ravel()
start = half * size + half
odd_site = (m + n) % 2 == 1


def generator(hop_rate, exchange_rate):
    """Matrix G of dP/dt = G P, built from the elementary moves."""
    rows, cols, values = [], [], []
    for dx, dy, rate in move_list(hop_rate, exchange_rate):
        inside = (abs(m + dx) <= half) & (abs(n + dy) <= half)
        source = np.nonzero(inside)[0]
        target = (m[source] + dx + half) * size + n[source] + dy + half
        rows += [target, source]
        cols += [source, source]
        values += [np.full(source.size, rate), np.full(source.size, -rate)]
    entries = (np.concatenate(values),
               (np.concatenate(rows), np.concatenate(cols)))
    return coo_matrix(entries, shape=(size**2, size**2)).tocsr()


time = 6.0
initial = np.zeros(size**2)
initial[start] = 1.0
measured = {}
for name, h, x in [("hopping", 1.0, 0.0), ("exchange", 0.0, 1.0),
                   ("mixture", 0.3, 0.7)]:
    prob = expm_multiply(generator(h, x) * time, initial)
    assert abs(prob.sum() - 1) < 1e-9
    mean_xx, mean_yy = prob @ m**2, prob @ n**2
    D_numeric = (mean_xx + mean_yy) / (4 * time)
    assert abs(D_numeric - (h + 2 * x) / 4) < 1e-8
    assert abs(mean_xx - mean_yy) < 1e-8
    assert abs(prob @ (m * n)) < 1e-8
    for kx, ky in [(0.7, -0.4), (1.9, 0.8), (np.pi, np.pi)]:
        decay = (h * (1 - (np.cos(kx) + np.cos(ky)) / 2)
                 + x * (1 - np.cos(kx) * np.cos(ky)))
        average = prob @ np.cos(kx * m + ky * n)
        assert abs(average - np.exp(-decay * time)) < 1e-8
    odd_prob = prob[odd_site].sum()
    assert abs(odd_prob - (1 - np.exp(-2 * h * time)) / 2) < 1e-8
    measured[name] = (D_numeric, odd_prob)
D_ratio = measured["exchange"][0] / measured["hopping"][0]
assert abs(D_ratio - 2) < 1e-7

# ---- Which sites can be reached at all
parts_exchange, label = connected_components(generator(0, 1), directed=False)
parts_hop, _ = connected_components(generator(1, 0), directed=False)
assert parts_exchange == 2 and parts_hop == 1
assert np.array_equal(label == label[start], ~odd_site)


# ---- Mean capture time on a terrace between two absorbing steps
def strip_capture_times(hop_rate, exchange_rate, width, period=6):
    """Mean time to reach row 0 or row width, solved on a 2D strip."""
    count = period * (width - 1)
    matrix = np.zeros((count, count))
    for column in range(period):
        for row in range(1, width):
            i = column * (width - 1) + row - 1
            for dx, dy, rate in move_list(hop_rate, exchange_rate):
                matrix[i, i] += rate
                if 0 < row + dy < width:
                    new_column = (column + dx) % period
                    j = new_column * (width - 1) + row + dy - 1
                    matrix[i, j] -= rate
    return np.linalg.solve(matrix, np.ones(count)).reshape(period, -1)


width = 70
row_index = np.arange(1, width)
strip_mean = {}
for name, h, x in [("hopping", 1.0, 0.0), ("exchange", 0.0, 1.0),
                   ("mixture", 0.3, 0.7)]:
    solved = strip_capture_times(h, x, width)
    predicted = row_index * (width - row_index) / (x + h / 2)
    assert np.allclose(solved, predicted[None, :], rtol=1e-8)
    strip_mean[name] = solved.mean()
    assert np.isclose(solved.mean(),
                      width * (width + 1) / (6 * (x + h / 2)), rtol=1e-8)
    # The continuum limit differs by a relative amount of order 1/width.
    continuum = width**2 / (12 * (h + 2 * x) / 4)
    assert abs(solved.mean() / continuum - 1) < 2 / width

# ---- Worked example: rough typical values for an aluminium (001) film
cubic_nm = 0.405
a_nm = cubic_nm / np.sqrt(2)
a_cm = a_nm * 1e-7
E_exchange, E_hop = 0.25, 0.50      # eV
prefactor = 1e13                    # 1/s for each direction
T_film, T_hot = 300.0, 500.0        # K
flux = 0.1                          # monolayers per second
barrier_error = 0.05                # eV
k_eV = constants.k / constants.e


def total_rate(barrier, temperature):
    return 4 * prefactor * np.exp(-barrier / (k_eV * temperature))


def example(temperature):
    """Rates, mean capture time and mean number of hops before capture."""
    x = total_rate(E_exchange, temperature)
    h = total_rate(E_hop, temperature)
    capture = strip_capture_times(h, x, width).mean()
    return x, h, capture, h * capture


rate_x, rate_h, capture_time, hops_before = example(T_film)
hot_x, hot_h, hot_capture, hot_hops = example(T_hot)
D_exchange = rate_x * a_cm**2 / 2
D_hop_equal = rate_x * a_cm**2 / 4
D_hop_thermal = rate_h * a_cm**2 / 4
D_total = D_exchange + D_hop_thermal
arrivals = flux * width**2 * capture_time
kT = k_eV * T_film
tunnel_factor = 1 + (constants.h * prefactor / (constants.k * T_film))**2 / 24
assert hops_before < 0.1 and arrivals < 0.01   # isolated, nearly pure exchange

print("TESTS IN UNITS a = 1, TOTAL RATE = 1, TIME = 6")
for name in measured:
    print(f"D from master equation, {name}: {measured[name][0]:.6f}")
    print(f"probability on other sublattice, {name}: {measured[name][1]:.6f}")
print(f"D ratio exchange/hopping at equal total rate: {D_ratio:.6f}")
print(f"disconnected site sets, exchange: {parts_exchange}")
print(f"disconnected site sets, hopping: {parts_hop}")
print(f"mean capture time, 70 rows, hopping: {strip_mean['hopping']:.2f}")
print(f"mean capture time, 70 rows, exchange: {strip_mean['exchange']:.2f}")
print("ALUMINIUM (001) EXAMPLE, ROUGH INPUTS")
print(f"cubic lattice constant = exchange length: {cubic_nm:.3f} nm")
print(f"hop length a: {a_nm:.4f} nm")
print(f"exchange barrier: {E_exchange:.2f} eV")
print(f"hopping barrier: {E_hop:.2f} eV")
print(f"prefactor per direction: {prefactor:.1e} 1/s")
print(f"temperature: {T_film:.0f} K, kT: {kT:.5f} eV")
print(f"total exchange rate: {rate_x:.3e} 1/s")
print(f"total hopping rate: {rate_h:.3e} 1/s")
print(f"D exchange: {D_exchange:.3e} cm2/s")
print(f"D hopping if it had the exchange rate: {D_hop_equal:.3e} cm2/s")
print(f"D hopping at its own thermal rate: {D_hop_thermal:.3e} cm2/s")
print(f"thermal ratio D exchange/D hopping: {D_exchange/D_hop_thermal:.3e}")
print(f"terrace: {width} rows, {width*a_nm:.2f} nm")
print(f"mean capture time at steps: {capture_time:.3e} s")
print(f"continuum L^2/(12 D): {(width*a_cm)**2/(12*D_total):.3e} s")
print(f"mean exchanges before capture: {rate_x*capture_time:.1f}")
print("SIZE OF NEGLECTED EFFECTS")
print(f"hop/exchange rate ratio, 300 K: {rate_h/rate_x:.3e}")
print(f"sublattice memory time 1/(2 hop rate), 300 K: {0.5/rate_h:.3e} s")
print(f"mean hops before capture, 300 K: {hops_before:.4f}")
print(f"hop/exchange rate ratio, 500 K: {hot_h/hot_x:.3e}")
print(f"mean capture time, 500 K: {hot_capture:.3e} s")
print(f"sublattice memory time, 500 K: {0.5/hot_h:.3e} s")
print(f"mean hops before capture, 500 K: {hot_hops:.3f}")
print(f"deposition flux: {flux:.1f} monolayer/s")
print(f"arrivals on 70 x 70 sites in one capture time: {arrivals:.3e}")
print(f"residence time in attempt periods: {prefactor/rate_x:.0f}")
print(f"leading tunnelling factor on rate, 300 K: {tunnel_factor:.3f}")
print(f"rate factor for {barrier_error:.2f} eV barrier error, 300 K: "
      f"{np.exp(barrier_error/kT):.2f}")
print("every check passed")
```

Output:

```
TESTS IN UNITS a = 1, TOTAL RATE = 1, TIME = 6
D from master equation, hopping: 0.250000
probability on other sublattice, hopping: 0.499997
D from master equation, exchange: 0.500000
probability on other sublattice, exchange: 0.000000
D from master equation, mixture: 0.425000
probability on other sublattice, mixture: 0.486338
D ratio exchange/hopping at equal total rate: 2.000000
disconnected site sets, exchange: 2
disconnected site sets, hopping: 1
mean capture time, 70 rows, hopping: 1656.67
mean capture time, 70 rows, exchange: 828.33
ALUMINIUM (001) EXAMPLE, ROUGH INPUTS
cubic lattice constant = exchange length: 0.405 nm
hop length a: 0.2864 nm
exchange barrier: 0.25 eV
hopping barrier: 0.50 eV
prefactor per direction: 1.0e+13 1/s
temperature: 300 K, kT: 0.02585 eV
total exchange rate: 2.525e+09 1/s
total hopping rate: 1.594e+05 1/s
D exchange: 1.035e-06 cm2/s
D hopping if it had the exchange rate: 5.177e-07 cm2/s
D hopping at its own thermal rate: 3.268e-11 cm2/s
thermal ratio D exchange/D hopping: 3.168e+04
terrace: 70 rows, 20.05 nm
mean capture time at steps: 3.281e-07 s
continuum L^2/(12 D): 3.234e-07 s
mean exchanges before capture: 828.3
SIZE OF NEGLECTED EFFECTS
hop/exchange rate ratio, 300 K: 6.312e-05
sublattice memory time 1/(2 hop rate), 300 K: 3.137e-06 s
mean hops before capture, 300 K: 0.0523
hop/exchange rate ratio, 500 K: 3.021e-03
mean capture time, 500 K: 6.845e-09 s
sublattice memory time, 500 K: 1.370e-09 s
mean hops before capture, 500 K: 2.498
deposition flux: 0.1 monolayer/s
arrivals on 70 x 70 sites in one capture time: 1.607e-04
residence time in attempt periods: 3961
leading tunnelling factor on rate, 300 K: 1.107
rate factor for 0.05 eV barrier error, 300 K: 6.92
every check passed
```
